# Fixed-Density Lattice BdG: Mixing, the Phase Mode and Saddle Points: verification in Python

```python
"""Lattice BdG with Hartree shifts at fixed particle number: tests and example.

Result under test: for on-site attraction U the self-consistency map G(x) obeys
G(x) - x = -(U/2) grad F(x).  Its Jacobian J is symmetric and non-negative, has
eigenvalue 1 along the global phase, and each other eigenvalue above 1 is a
downhill direction of the free energy F (a saddle point).
Linear mixing x -> x + a (G - x) lowers F at every step for 0 < a < 2.

Symbols: x = (V, Re D, Im D) on all sites; V = -U n/2 is the Hartree shift,
D = -U <c_dn c_up> the pair potential, mu the chemical potential.
Energies are in units of the hopping t, with Boltzmann's constant equal to 1.
"""
from dataclasses import dataclass
import numpy as np
from scipy.linalg import block_diag
from scipy.special import expit


@dataclass
class Model:
    hop: np.ndarray
    eps: np.ndarray
    U: float
    T: float
    N: float


@dataclass
class State:
    G: np.ndarray
    F: float
    mu: float
    W: np.ndarray
    phi: np.ndarray


def pair(x):
    L = len(x) // 3
    return x[L:2 * L] + 1j * x[2 * L:]


def pack(V, D):
    return np.concatenate([V, D.real, D.imag])


def phase_generator(x):
    """Derivative of x under D -> exp(i theta) D."""
    L = len(x) // 3
    return pack(np.zeros(L), 1j * pair(x))


def align(x, ref):
    """Rotate the global phase so that sum conj(ref) D is real and positive."""
    L = len(x) // 3
    overlap = np.vdot(ref, pair(x))
    if abs(overlap) < 1e-14:
        return x.copy()
    return pack(x[:L], pair(x) * np.conj(overlap) / abs(overlap))


def evaluate(model, x, mu=0.0):
    """Solve for mu at fixed N, then return the map G and free energy F."""
    L = len(model.eps)
    V, D = x[:L], pair(x)
    h = model.hop + np.diag(model.eps + V)
    H = np.block([[h, np.diag(D)], [np.diag(D.conj()), -h]])
    tau3 = np.diag(np.r_[np.ones(L), -np.ones(L)])
    bound = 30 + 5 * np.max(np.abs(x))
    lo, hi = -bound, bound
    for _ in range(100):
        E, W = np.linalg.eigh(H - mu * tau3)
        f = expit(-E / model.T)
        u, v = W[:L], W[L:]
        n = (np.abs(u)**2) @ f + 1 - (np.abs(v)**2) @ f
        error = n.sum() - model.N
        dE = E[:, None] - E[None, :]
        near = np.abs(dE) < 1e-7
        slope = -f * (1 - f) / model.T
        phi = np.where(near, 0.5 * (slope[:, None] + slope[None, :]),
                       (f[:, None] - f[None, :]) / np.where(near, 1.0, dE))
        if abs(error) < 2e-12:
            break
        M = u.conj().T @ u - v.conj().T @ v
        kappa = -np.sum(phi * np.abs(M)**2)
        if error > 0:
            hi = mu
        else:
            lo = mu
        new = mu - error / max(kappa, 1e-14)
        mu = new if lo < new < hi else 0.5 * (lo + hi)
    else:
        raise AssertionError("chemical potential not found")
    anomalous = (u * v.conj()) @ f
    G = -0.5 * model.U * pack(n, 2 * anomalous)
    F = (-model.T * np.logaddexp(0, -E / model.T).sum()
         + np.sum(model.eps - mu + V) + x @ x / model.U + mu * model.N)
    return State(G, F, mu, W, phi)


def jacobian(model, s):
    """Linear response of the map, including the response of mu."""
    L = len(model.eps)
    u, v = s.W[:L], s.W[L:]

    def product(a, b):
        return a.conj()[:, :, None] * b[:, None, :]

    uv, vu = product(u, v), product(v, u)
    A = np.concatenate([product(u, u) - product(v, v), uv + vu,
                        1j * (uv - vu)])
    left = (A * s.phi).reshape(3 * L, -1)
    chi = (left @ A.reshape(3 * L, -1).conj().T).real
    w = chi[:, :L].sum(axis=1)
    kappa = -w[:L].sum()
    return -0.5 * model.U * (chi + np.outer(w, w) / kappa)


def unit_phase(x):
    z = phase_generator(x)
    size = np.linalg.norm(z)
    return z / size if size > 1e-6 else np.zeros_like(z)


def spectrum(model, x):
    """Eigenpairs of J with the global-phase mode moved to zero."""
    J = jacobian(model, evaluate(model, x))
    z = unit_phase(x)
    P = np.eye(len(x)) - np.outer(z, z)
    K = P @ J @ P
    return np.linalg.eigh(0.5 * (K + K.T))


def saddle_index(model, x):
    return int(np.sum(spectrum(model, x)[0] > 1 + 1e-5))


def newton(model, x, limit=30):
    """Newton iteration with the phase mode lifted from 0 to about 1."""
    x, mu = x.copy(), 0.0
    for count in range(limit):
        s = evaluate(model, x, mu)
        mu, R = s.mu, s.G - x
        if np.linalg.norm(R) < 3e-11:
            break
        z = unit_phase(x)
        A = np.eye(len(x)) - jacobian(model, s) + np.outer(z, z)
        move = np.linalg.solve(A, R)
        x = x + move * min(1.0, 3.0 / np.linalg.norm(move))
    return x, count + 1, np.linalg.norm(R), s.F


def mix(model, x, method, step=1.0, fix_phase=False, tol=1e-9, limit=4000):
    """Return x, number of map evaluations, residual norm and F."""
    x, mu, ref = x.copy(), 0.0, pair(x).copy()
    xs, rs = [], []
    inverse = step * np.eye(len(x))
    previous = None
    for count in range(1, limit + 1):
        s = evaluate(model, x, mu)
        mu = s.mu
        norm = np.linalg.norm(s.G - x)
        if method == "linear":
            if previous is not None:
                drop = step * (2 - step) * previous[1]**2 / model.U
                assert s.F <= previous[0] - drop + 1e-10, "descent bound"
            previous = (s.F, norm)
        if norm < tol:
            break
        r = (align(s.G, ref) if fix_phase else s.G) - x
        if method == "linear":
            x = x + step * r
            continue
        xs.append(x.copy())
        rs.append(r.copy())
        if method == "anderson":
            xs, rs = xs[-9:], rs[-9:]
            move = step * r
            if len(xs) > 1:
                dx = np.diff(np.array(xs), axis=0).T
                dr = np.diff(np.array(rs), axis=0).T
                gamma = np.linalg.lstsq(dr, r, rcond=1e-12)[0]
                move = move - (dx + step * dr) @ gamma
        else:
            if len(xs) > 1:
                sx, y = xs[-1] - xs[-2], rs[-2] - rs[-1]
                Hy = inverse @ y
                bottom = sx @ Hy
                if abs(bottom) > 1e-12 * (sx @ sx):
                    inverse += np.outer(sx - Hy, sx @ inverse) / bottom
            move = inverse @ r
        x = x + move * min(1.0, 3.0 / np.linalg.norm(move))
    return x, count, norm, s.F


def observed_factor(model, x0, mode, step):
    """Amplification per linear-mixing step of a small modal displacement."""
    x, amplitudes = x0 + 1e-5 * mode, []
    for _ in range(8):
        amplitudes.append(mode @ (x - x0))
        x = x + step * (evaluate(model, x).G - x)
    return (amplitudes[-1] / amplitudes[1])**(1 / 6)


def winding(x):
    D = pair(x)
    return np.sum(np.angle(np.roll(D, -1) * D.conj())) / (2 * np.pi)


rng = np.random.default_rng(7)

# Two-site test against operators in the full 16-dimensional Fock space.
dimer = Model(np.array([[0., -1.], [-1., 0.]]), np.array([0.3, -0.2]),
              3.0, 0.4, 1.3)
xd = rng.normal(size=6)
sd = evaluate(dimer, xd)
lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
c = []
for j in range(4):
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, sign if k < j else lower if k == j else one)
    c.append(op)
num = [a.T @ a for a in c]
kinetic = sum(-(c[a].T @ c[b] + c[b].T @ c[a]) for a, b in ((0, 1), (2, 3)))
onebody = kinetic + sum((dimer.eps[i] - sd.mu) * (num[i] + num[i + 2])
                        for i in range(2))
hubbard = onebody - dimer.U * sum(num[i] @ num[i + 2] for i in range(2))
trial = onebody.astype(complex)
for i in range(2):
    create = pair(xd)[i] * c[i].T @ c[i + 2].T
    trial += xd[i] * (num[i] + num[i + 2]) + create + create.conj().T
e, Y = np.linalg.eigh(trial)
p = np.exp(-(e - e[0]) / dimer.T)
p /= p.sum()
rho = (Y * p) @ Y.conj().T
gibbs = (np.trace(rho @ hubbard).real + dimer.T * np.sum(p * np.log(p))
         + sd.mu * dimer.N)
bdg_gibbs = sd.F - np.sum((xd - sd.G)**2) / dimer.U
assert abs(gibbs - bdg_gibbs) < 1e-9
fock_n = np.array([np.trace(rho @ (num[i] + num[i + 2])).real for i in range(2)])
fock_pair = np.array([np.trace(rho @ c[i + 2] @ c[i]) for i in range(2)])
assert np.allclose(sd.G, -dimer.U * pack(fock_n / 2, fock_pair), atol=1e-9)
ew = np.linalg.eigvalsh(hubbard)
exact = (ew[0] - dimer.T * np.log(np.exp(-(ew - ew[0]) / dimer.T).sum())
         + sd.mu * dimer.N)
assert exact <= gibbs + 1e-12

# Ring used in the worked example.
L = 16
site = np.arange(L)
hop = -(np.roll(np.eye(L), 1, axis=0) + np.roll(np.eye(L), -1, axis=0))
ring = Model(hop, 0.2 * np.cos(2 * np.pi * site / 8), 4.0, 0.1, 10.0)
V0 = np.full(L, -ring.U * ring.N / (2 * L))
angle = 0.5 * np.sin(2 * np.pi * site / L + 0.4) + 0.2 * np.cos(
    4 * np.pi * site / L)
start = pack(V0, 0.8 * (1 + 0.2 * np.cos(6 * np.pi * site / L + 0.7))
             * np.exp(1j * angle))

# Gradient, Jacobian and phase identities away from self-consistency.
s0 = evaluate(ring, start)
R0, J0 = s0.G - start, jacobian(ring, s0)
direction = rng.normal(size=3 * L)
direction /= np.linalg.norm(direction)
h = 3e-5
plus = evaluate(ring, start + h * direction)
minus = evaluate(ring, start - h * direction)
assert abs((plus.F - minus.F) / (2 * h) + 2 / ring.U * R0 @ direction) < 1e-6
assert np.allclose((plus.G - minus.G) / (2 * h), J0 @ direction, atol=1e-5)
assert np.allclose(J0, J0.T, atol=1e-9)
assert np.linalg.eigvalsh(J0)[0] > -1e-9
uniform = np.r_[np.ones(L), np.zeros(2 * L)]
assert np.linalg.norm(J0 @ uniform) < 1e-8
z0 = phase_generator(start)
assert abs(R0 @ z0) < 1e-9
assert np.allclose(J0 @ z0 - z0, phase_generator(R0), atol=1e-8)

# Minimum and its spectrum.
lin1 = mix(ring, start, "linear", 1.0)
assert lin1[2] < 1e-9
xmin, _, rmin, Fmin = newton(ring, lin1[0])
assert rmin < 1e-10
lam, modes = spectrum(ring, xmin)
assert lam[-1] < 1
Jmin = jacobian(ring, evaluate(ring, xmin))
zmin = unit_phase(xmin)
phase_error = np.linalg.norm(Jmin @ zmin - zmin)
assert phase_error < 1e-8
gaps = np.sort(np.abs(1 - np.linalg.eigvalsh(Jmin)))
assert gaps[0] < 1e-8 < 1e-4 < gaps[1]
factor_min = observed_factor(ring, xmin, modes[:, -1], 1.0)
assert abs(factor_min - lam[-1]) < 2e-4

# Phase slice: differentiate the aligned map column by column.
ref = pair(start)
xslice = align(xmin, ref)
columns = []
for unit in np.eye(3 * L):
    up = align(evaluate(ring, xslice + h * unit).G, ref)
    down = align(evaluate(ring, xslice - h * unit).G, ref)
    columns.append((up - down) / (2 * h))
slice_eigs = np.sort(np.linalg.eigvals(np.array(columns).T).real)
assert np.allclose(slice_eigs, np.sort(lam), atol=2e-5)

# Mixing comparison from the same start.
best = 2 / (2 - lam[-1])
runs = {"linear a=0.5": mix(ring, start, "linear", 0.5),
        "linear a=1": lin1,
        "linear best a": mix(ring, start, "linear", best)}
for method in ("anderson", "broyden"):
    runs[method + " free phase"] = mix(ring, start, method, limit=500)
    runs[method + " fixed phase"] = mix(ring, start, method, fix_phase=True,
                                        limit=500)
for name, run in runs.items():
    assert run[2] < 1e-9, name
    assert abs(run[3] - Fmin) < 1e-8, name
    assert np.allclose(align(run[0], ref), xslice, atol=1e-5), name
assert runs["linear best a"][1] < lin1[1] < runs["linear a=0.5"][1]
assert max(runs[k][1] for k in runs if "phase" in k) < lin1[1]

# Symmetry-protected real state with two nodes.
half = np.roll(np.eye(L), L // 2, axis=0)
mirror = np.eye(L)[(-site) % L]
PV = (np.eye(L) + half) @ (np.eye(L) + mirror) / 4
PD = (np.eye(L) - half) @ (np.eye(L) + mirror) / 4
protect = block_diag(PV, PD, np.zeros((L, L)))
xs = pack(V0, np.cos(2 * np.pi * site / L) + 0j)
for _ in range(100):
    xs = protect @ evaluate(ring, xs).G
xs, _, rs, Fs = newton(ring, xs)
assert rs < 1e-10 and np.max(np.abs(pair(xs))) > 0.1
assert np.allclose(protect @ xs, xs, atol=1e-7)
lams, modess = spectrum(ring, xs)
index_s = int(np.sum(lams > 1 + 1e-5))
assert index_s >= 1 and Fs > Fmin
Js = jacobian(ring, evaluate(ring, xs))
lam_protected = np.linalg.eigvalsh(protect @ Js @ protect)[-1]
lam_real = np.linalg.eigvalsh(Js[:2 * L, :2 * L])[-1]
assert lam_protected < 1
unstable = modess[:, -1]
growth = observed_factor(ring, xs, unstable, 0.5)
growth_theory = 1 + 0.5 * (lams[-1] - 1)
assert abs(growth - growth_theory) < 2e-4


def two_energies(x):
    s = evaluate(ring, x)
    return np.array([s.F, s.F - np.sum((x - s.G)**2) / ring.U])


d = 3e-3
curv = (two_energies(xs + d * unstable) + two_energies(xs - d * unstable)
        - 2 * two_energies(xs)) / d**2
curv_theory = 2 / ring.U * (1 - lams[-1]) * np.array([1, lams[-1]])
assert np.allclose(curv, curv_theory, atol=1e-3)
assert np.all(curv < 0)

# Where do the methods go from a generic point close to the saddle?
kick = rng.normal(size=3 * L)
near = xs + 0.05 * kick / np.linalg.norm(kick)
ends = {"linear a=1.5": mix(ring, near, "linear", 1.5),
        "anderson": mix(ring, near, "anderson", fix_phase=True, limit=500),
        "broyden": mix(ring, near, "broyden", fix_phase=True, limit=500),
        "newton": newton(ring, near)}
escaped = ends["linear a=1.5"]
assert escaped[2] < 1e-9 and escaped[3] < Fs
assert saddle_index(ring, escaped[0]) == 0
assert any(abs(ends[k][3] - Fs) < 1e-7 and ends[k][2] < 1e-8
           for k in ("anderson", "broyden", "newton"))

# Normal state: no phase orbit, and pairing modes occur in equal pairs.
normal_projector = block_diag(PV, np.zeros((2 * L, 2 * L)))
xn = pack(V0, np.zeros(L, complex))
for _ in range(100):
    xn = normal_projector @ evaluate(ring, xn).G
xn, _, rn, Fn = newton(ring, xn)
assert rn < 1e-10 and np.max(np.abs(pair(xn))) < 1e-8
Jn = jacobian(ring, evaluate(ring, xn))
pair_eigs = np.linalg.eigvalsh(Jn[L:, L:])
assert np.allclose(pair_eigs[::2], pair_eigs[1::2], atol=1e-7)
pair_index = int(np.sum(pair_eigs > 1 + 1e-5))

# Start with one phase winding plus noise that breaks its symmetries.
twist = pack(V0, 0.8 * np.exp(2j * np.pi * site / L))
wound = mix(ring, twist + 0.01 * rng.normal(size=3 * L), "linear", 1.5)
assert wound[2] < 1e-9
index_w = saddle_index(ring, wound[0])
assert index_w == 0

print(f"ring: L={L} sites, N={ring.N:.0f}, U={ring.U:.1f} t, T={ring.T:.1f} t")
print(f"site-potential amplitude: {np.max(ring.eps):.2f} t, period 8 sites")
print(f"dimer variational F, Fock space: {gibbs:.8f} t")
print(f"dimer variational F, BdG: {bdg_gibbs:.8f} t")
print(f"minimum: F={Fmin:.8f} t, mu={evaluate(ring, xmin).mu:.6f} t")
Dm, nm = np.abs(pair(xmin)), -2 * xmin[:L] / ring.U
print(f"minimum: |Delta| from {Dm.min():.5f} to {Dm.max():.5f} t")
print(f"minimum: density from {nm.min():.5f} to {nm.max():.5f} per site")
print(f"phase-mode error |Jz-z|/|z|: {phase_error:.1e} (dimensionless)")
print(f"smallest |1-lambda|, phase mode: {gaps[0]:.1e} (dimensionless)")
print(f"next smallest |1-lambda|: {gaps[1]:.6f} (dimensionless)")
print(f"largest non-phase lambda at minimum: {lam[-1]:.6f} (dimensionless)")
print(f"observed contraction factor, a=1: {factor_min:.6f} (dimensionless)")
print(f"best asymptotic linear parameter a, general start: {best:.5f} (dimensionless)")
print("map evaluations to residual norm below 1e-9 t:")
for name, run in runs.items():
    drift = np.angle(np.vdot(ref, pair(run[0])))
    print(f"  {name}: {run[1]} evaluations, phase drift {drift:.2e} rad")
print(f"two-node saddle: F-Fmin={Fs - Fmin:.6f} t, index={index_s}")
print(f"two-node saddle: largest |Delta|={np.max(np.abs(pair(xs))):.5f} t")
print("unstable lambdas:", " ".join(f"{q:.5f}" for q in lams[lams > 1 + 1e-5]),
      "(dimensionless)")
print(f"largest lambda, protected sector: {lam_protected:.5f} (dimensionless)")
print(f"largest lambda, real sector: {lam_real:.5f} (dimensionless)")
print(f"growth per step, a=0.5: observed {growth:.6f} (dimensionless)")
print(f"growth per step, a=0.5: predicted {growth_theory:.6f} (dimensionless)")
print(f"curvature of F along unstable mode: {curv[0]:.5f} 1/t")
print(f"curvature of variational F, same mode: {curv[1]:.5f} 1/t")
print("runs from 0.05 t away from the saddle:")
for name, run in ends.items():
    label = saddle_index(ring, run[0]) if run[2] < 1e-8 else "not converged"
    print(f"  {name}: {run[1]} evals, F-Fmin={run[3] - Fmin:.6f} t, "
          f"index={label}")
print(f"winding after linear escape: {winding(escaped[0]):.3f} turns")
print(f"one symmetric normal state: F-Fmin={Fn - Fmin:.6f} t")
print(f"one symmetric normal state: total index={saddle_index(ring, xn)}, "
      f"pairing index={pair_index}")
print(f"wound start: final winding={winding(wound[0]):.3f} turns")
print(f"wound start: F-Fmin={wound[3] - Fmin:.6f} t, index={index_w}")
print("finished without a failed check")
```

Running it gives:

```
ring: L=16 sites, N=10, U=4.0 t, T=0.1 t
site-potential amplitude: 0.20 t, period 8 sites
dimer variational F, Fock space: -2.52961078 t
dimer variational F, BdG: -2.52961078 t
minimum: F=-26.50515675 t, mu=-2.380151 t
minimum: |Delta| from 1.25237 to 1.52578 t
minimum: density from 0.38464 to 0.85098 per site
phase-mode error |Jz-z|/|z|: 9.3e-16 (dimensionless)
smallest |1-lambda|, phase mode: 6.7e-16 (dimensionless)
next smallest |1-lambda|: 0.019501 (dimensionless)
largest non-phase lambda at minimum: 0.980499 (dimensionless)
observed contraction factor, a=1: 0.980499 (dimensionless)
best asymptotic linear parameter a, general start: 1.96174 (dimensionless)
map evaluations to residual norm below 1e-9 t:
  linear a=0.5: 1774 evaluations, phase drift -6.77e-03 rad
  linear a=1: 884 evaluations, phase drift -6.85e-03 rad
  linear best a: 447 evaluations, phase drift -7.08e-03 rad
  anderson free phase: 72 evaluations, phase drift -7.23e-03 rad
  anderson fixed phase: 63 evaluations, phase drift -3.28e-17 rad
  broyden free phase: 127 evaluations, phase drift -1.81e-02 rad
  broyden fixed phase: 104 evaluations, phase drift -1.80e-17 rad
two-node saddle: F-Fmin=0.395272 t, index=4
two-node saddle: largest |Delta|=1.27820 t
unstable lambdas: 1.00773 1.00792 1.05033 1.05966 (dimensionless)
largest lambda, protected sector: 0.94592 (dimensionless)
largest lambda, real sector: 1.00792 (dimensionless)
growth per step, a=0.5: observed 1.029829 (dimensionless)
growth per step, a=0.5: predicted 1.029829 (dimensionless)
curvature of F along unstable mode: -0.02983 1/t
curvature of variational F, same mode: -0.03161 1/t
runs from 0.05 t away from the saddle:
  linear a=1.5: 601 evals, F-Fmin=0.000000 t, index=0
  anderson: 481 evals, F-Fmin=0.395272 t, index=4
  broyden: 181 evals, F-Fmin=0.395272 t, index=4
  newton: 4 evals, F-Fmin=0.395272 t, index=4
winding after linear escape: 0.000 turns
one symmetric normal state: F-Fmin=1.521566 t
one symmetric normal state: total index=13, pairing index=12
wound start: final winding=1.000 turns
wound start: F-Fmin=0.202728 t, index=0
finished without a failed check
```
